# Does an interconnected microstructure prove spinodal decomposition?: a program that tests the result

```python
"""
Result under test: connectivity does not identify spinodal decomposition.
An unstable off-critical alloy can form separate droplets, while nuclei in
a metastable alloy can join into a spanning network.

c: solute atomic fraction; c0: its mean; w: interaction parameter / RT;
f: free energy / RT per mole; kappa: gradient coefficient in a^2;
a: bcc lattice parameter; phi: lever-rule fraction of solute-rich phase.
Simulation length unit: a. Time unit: a^2 / (D c_ref (1-c_ref)).
The material parameters are rough values in the regime of Fe-Cr.
"""
import itertools
import numpy as np
from scipy import constants, fft
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

temperature, critical_temperature = 773.0, 900.0      # K
lattice_nm, diffusivity = 0.287, 1.0e-4               # nm, nm^2/s
c_off, c_meta, c_mid = 0.34, 0.30, 0.50
size = 48
w = 2.0 * critical_temperature / temperature
kappa = w / 4.0
stabilizer = 1.5       # numerical splitting constant, cancels as dt -> 0
rng = np.random.default_rng(12)


def free_energy(c):
    return c*np.log(c) + (1-c)*np.log(1-c) + w*c*(1-c)


def curvature(c):
    return 1/(c*(1-c)) - 2*w


def binodal_order(t_ratio):
    lower = np.sqrt(1-t_ratio)
    return brentq(lambda m: m-np.tanh(m/t_ratio), lower, 1.0)


def evolve(c, steps, dt=1.0):
    """Semi-implicit spectral solution of the Cahn-Hilliard equation."""
    shape, dtype = c.shape, c.dtype
    axes = [2*np.pi*fft.fftfreq(n) for n in shape[:-1]]
    axes.append(2*np.pi*fft.rfftfreq(shape[-1]))
    k2 = sum(q**2 for q in np.meshgrid(*axes, indexing="ij"))
    denominator = 1 + dt*k2*(stabilizer+kappa*k2)
    decay = (1/denominator).astype(dtype)
    gain = (dt*k2/denominator).astype(dtype)
    transform = fft.rfftn(c)
    linear = float(2*w+stabilizer)
    for _ in range(steps):
        potential = np.log(c/(1-c)) - linear*c
        transform = decay*transform - gain*fft.rfftn(potential)
        c = fft.irfftn(transform, s=shape)
    return c


def topology(mask):
    """Periodic particle count, spanning flag and largest volume share."""
    labels, count = label(mask)
    if count == 0:
        return 0, False, 0.0
    spans, starts, ends = False, [], []
    for axis in range(mask.ndim):
        first = labels.take(0, axis=axis).ravel()
        last = labels.take(-1, axis=axis).ravel()
        common = np.intersect1d(first[first > 0], last[last > 0])
        spans = spans or common.size > 0
        joined = (first > 0) & (last > 0)
        starts.extend(first[joined])
        ends.extend(last[joined])
    pairs = (np.array(starts, dtype=int), np.array(ends, dtype=int))
    graph = coo_matrix((np.ones(len(starts)), pairs),
                       shape=(count+1, count+1))
    groups = connected_components(graph, directed=False)[1]
    volumes = np.bincount(groups[labels[mask]])
    volumes = volumes[volumes > 0]
    return len(volumes), bool(spans), float(volumes.max()/volumes.sum())


def noisy_alloy(mean, amplitude):
    noise = rng.normal(0, amplitude, (size,)*3)
    return (mean+noise-noise.mean()).astype(np.float32)


# Phase boundaries from formulas, tested against the free energy itself.
t_ratio = temperature/critical_temperature
m_b = binodal_order(t_ratio)
c_low, c_high = (1-m_b)/2, (1+m_b)/2
m_s = np.sqrt(1-t_ratio)
c_s = (1-m_s)/2
minimum = minimize_scalar(free_energy, bounds=(0.01, 0.45),
                          method="bounded", options={"xatol": 1e-10})
assert abs(minimum.x-c_low) < 1e-5
step = 1e-3


def measured_curvature(c):
    return (free_energy(c+step)-2*free_energy(c)+free_energy(c-step))/step**2


measured_spinodal = brentq(measured_curvature, 0.20, 0.45)
assert abs(measured_spinodal-c_s) < 1e-4
assert measured_curvature(c_off) < 0 < measured_curvature(c_meta)
phi_off, phi_meta = [(c-c_low)/(c_high-c_low) for c in (c_off, c_meta)]

# Largest metastable minority fraction in a regular solution.
ratios = np.append(np.linspace(0.3, 0.99, 50), 0.9999)
fractions = np.array([(1-np.sqrt(1-r)/binodal_order(r))/2 for r in ratios])
phi_limit = (1-1/np.sqrt(3))/2
assert np.all(np.diff(fractions) > 0) and np.all(fractions < phi_limit)
assert abs(fractions[-1]-phi_limit) < 1e-3

# Gradient coefficient against an explicit sum over bcc neighbours.
neighbours = np.array(list(itertools.product((-0.5, 0.5), repeat=3)))


def lattice_gradient(k_vector):
    return w*(1-np.mean(np.cos(neighbours @ k_vector)))


for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    unit = np.array(direction)/np.linalg.norm(direction)
    small_k = 0.05
    continuum = kappa*small_k**2/2
    assert abs(lattice_gradient(small_k*unit)/continuum-1) < 2e-3

# Growth of small waves, measured from the full nonlinear equation.
modes = np.arange(1, 7)
k_modes = 2*np.pi*modes/size
x = np.arange(size)
wave = sum(1e-7*np.cos(k*x) for k in k_modes)
growth_duration = 5.0


def measured_rates(mean, dt):
    start = mean+wave
    end = evolve(start.copy(), round(growth_duration/dt), dt=dt)
    ratio = np.abs(fft.rfft(end)[modes]/fft.rfft(start)[modes])
    return np.log(ratio)/growth_duration


rates_off = measured_rates(c_off, 0.001)
rates_meta = measured_rates(c_meta, 0.001)
rate_errors = []
for mean, measured in ((c_off, rates_off), (c_meta, rates_meta)):
    predicted = -k_modes**2*(curvature(mean)+kappa*k_modes**2)
    fine_error = np.max(np.abs(measured-predicted))
    coarse_error = np.max(np.abs(measured_rates(mean, 0.01)-predicted))
    # The residual is the first-order time-step error of the method.
    assert fine_error < 5e-4
    assert 8 < coarse_error/fine_error < 12
    rate_errors.append(fine_error)
assert np.all(rates_meta < 0)
k_fast = np.sqrt(-curvature(c_off)/(2*kappa))
rate_fast = curvature(c_off)**2/(4*kappa)
assert abs(k_modes[np.argmax(rates_off)]-k_fast) <= np.pi/size

# Two unstable alloys: middle of the gap and off-critical.
middle = evolve(noisy_alloy(c_mid, 0.004), 200)
middle_topology = topology(middle > 0.5)
assert middle_topology[1] and middle_topology[2] > 0.8
unstable_start = noisy_alloy(c_off, 0.004)
assert c_s < unstable_start.min() and unstable_start.max() < 1-c_s
unstable_mid = evolve(unstable_start, 650)
unstable_mid_topology = topology(unstable_mid > 0.5)
unstable = evolve(unstable_mid, 650)
unstable_topology = topology(unstable > 0.5)
unstable_fraction = np.mean(unstable > 0.5)
assert not unstable_topology[1]
assert unstable_topology[0] >= 4 and unstable_topology[2] < 0.5
assert abs(unstable.mean()-c_off) < 1e-4

# Metastable alloy: noise decays, but supercritical nuclei grow.
quiet_start = noisy_alloy(c_meta, 0.002)
quiet_end = evolve(quiet_start, 100)
noise_ratio = quiet_end.std()/quiet_start.std()
assert noise_ratio < 0.2

line_centres = set()
for axis in range(3):
    for position in range(0, size, 12):
        point = [size//2]*3
        point[axis] = position
        line_centres.add(tuple(point))
line_centres = np.array(sorted(line_centres), dtype=float)
separate_centres = (np.arange(10)[:, None]*np.array([1, 3, 5])/10 % 1)*size
assert len(line_centres) == len(separate_centres)
coordinates = np.indices((size,)*3).reshape(3, -1).T
seed_radius = 4.5
nucleated = []
for centres in (line_centres, separate_centres):
    distance = cKDTree(centres, boxsize=size).query(coordinates)[0]
    seeds = (distance <= seed_radius).reshape((size,)*3)
    seed_fraction = seeds.mean()
    matrix = (c_meta-seed_fraction*c_high)/(1-seed_fraction)
    assert c_low < matrix < c_s
    initial_topology = topology(seeds)
    assert initial_topology[0] == len(centres) and not initial_topology[1]
    field = np.where(seeds, c_high, matrix).astype(np.float32)
    field = evolve(field, 500)
    final_fraction = np.mean(field > 0.5)
    assert final_fraction > seed_fraction
    nucleated.append((seed_fraction, final_fraction, topology(field > 0.5)))
line_result, separate_result = nucleated
assert line_result[2][1] and line_result[2][2] > 0.95
assert not separate_result[2][1]
assert separate_result[2][0] == len(separate_centres)
assert line_result[1] < unstable_fraction

# Spanning fraction of freely overlapping random spheres: a rough estimate
# from a few coarse-grid samples, which lies below the accepted value.
overlap_size, overlap_count = 60, 600
overlap_grid = np.indices((overlap_size,)*3).reshape(3, -1).T
thresholds = []
for _ in range(3):
    centres = rng.random((overlap_count, 3))*overlap_size
    distance = cKDTree(centres, boxsize=overlap_size).query(overlap_grid)[0]
    distance = distance.reshape((overlap_size,)*3)
    for fraction in np.arange(0.15, 0.60, 0.01):
        labels = label(distance <= np.quantile(distance, fraction))[0]
        shared = np.intersect1d(labels[0], labels[-1])
        if np.any(shared > 0):
            thresholds.append(fraction)
            break
assert len(thresholds) == 3
overlap_threshold = np.mean(thresholds)
assert overlap_threshold > phi_limit

# An asymmetric double well with equilibrium phases at u=0 and u=1.
u = np.polynomial.Polynomial([0, 1])
asymmetric = u**2*(1-u)**2*(1+20*u**2)
roots = asymmetric.deriv(2).roots()
real_roots = roots[np.abs(roots.imag) < 1e-9].real
asymmetric_limit = min(r for r in real_roots if 0 < r < 1)
assert np.all(asymmetric(np.linspace(0.001, 0.999, 999)) > 0)
assert asymmetric_limit > overlap_threshold

# Physical scales and neglected effects.
wavelength = 2*np.pi/k_fast
time_hours = lattice_nm**2/(diffusivity*c_off*(1-c_off))/3600
molar_volume = constants.N_A*(lattice_nm*1e-9)**3/2
energy_density = constants.R*temperature/molar_volume
misfit, young, poisson = 0.006, 200e9, 0.3
elastic = 2*misfit**2*young/(1-poisson)/energy_density
elastic_spinodal = 0.5-np.sqrt(0.25-1/(2*w-elastic))
assert curvature(c_off)+elastic < 0
atoms = 2*(wavelength/2)**3
thermal_spread = np.sqrt(c_off*(1-c_off)/atoms)
mobility_ratio = c_low*(1-c_low)/(c_off*(1-c_off))
lattice_error = 1-lattice_gradient(np.array([k_fast, 0, 0]))/(
    kappa*k_fast**2/2)
clock_factor = 1+k_fast**2*(stabilizer+kappa*k_fast**2)
drop_volume = unstable_fraction*size**3/unstable_topology[0]
drop_diameter = 2*(3*drop_volume/(4*np.pi))**(1/3)*lattice_nm


def show(name, value, unit=""):
    print(f"{name}: {value} {unit}".rstrip())


def show_topology(name, result):
    print(f"{name}: particles {result[0]}, spans {result[1]}, "
          f"largest share {result[2]:.3f}")


show("Temperature", f"{temperature:.0f}", "K")
show("Rough critical temperature", f"{critical_temperature:.0f}", "K")
show("Lattice parameter", f"{lattice_nm:.3f}", "nm")
show("Rough diffusivity", f"{diffusivity:.1e}", "nm^2/s")
show("Interaction parameter w", f"{w:.4f}")
show("Gradient coefficient kappa", f"{kappa:.4f}", "a^2")
show("Binodal compositions", f"{c_low:.4f}, {c_high:.4f}")
show("Spinodal compositions", f"{c_s:.4f}, {1-c_s:.4f}")
show("Curvature at c0=0.34", f"{curvature(c_off):.4f}", "RT/mol")
show("Curvature at c0=0.30", f"{curvature(c_meta):.4f}", "RT/mol")
show("Lever fraction at c0=0.34", f"{phi_off:.4f}")
show("Lever fraction at c0=0.30", f"{phi_meta:.4f}")
show("Lever fraction at this spinodal", f"{(1-m_s/m_b)/2:.4f}")
show("Regular-solution metastable limit", f"{phi_limit:.4f}")
show("Fastest wavelength, c0=0.34", f"{wavelength*lattice_nm:.2f}", "nm")
show("Fastest growth rate", f"{rate_fast:.5f}", "per time unit")
show("Largest growth-rate test error", f"{max(rate_errors):.1e}",
     "per time unit")
show("Time unit", f"{time_hours:.3f}", "h")
show("Fastest e-fold time", f"{time_hours/rate_fast:.1f}", "h")
show("Box edge", f"{size*lattice_nm:.2f}", "nm")
show_topology("Unstable c0=0.50, t=200", middle_topology)
show_topology("Unstable c0=0.34, t=650", unstable_mid_topology)
show_topology("Unstable c0=0.34, t=1300", unstable_topology)
show("Unstable c0=0.34 final fraction", f"{unstable_fraction:.4f}")
show("Equivalent mean droplet diameter", f"{drop_diameter:.2f}", "nm")
show("Metastable noise, final/initial at t=100", f"{noise_ratio:.4f}")
show("Number of nuclei in each placement", len(line_centres))
show("Nucleus radius", f"{seed_radius*lattice_nm:.2f}", "nm")
show("Nucleus spacing along lines", f"{12*lattice_nm:.2f}", "nm")
show("Initial fraction, line nuclei", f"{line_result[0]:.4f}")
show("Final fraction, line nuclei", f"{line_result[1]:.4f}")
show_topology("Metastable line nuclei, t=500", line_result[2])
show("Final fraction, separate nuclei", f"{separate_result[1]:.4f}")
show_topology("Metastable separate nuclei, t=500", separate_result[2])
show("Coarse-grid overlap spanning fraction, mean", f"{overlap_threshold:.3f}")
show("Coarse-grid overlap range", f"{min(thresholds):.2f}-{max(thresholds):.2f}")
show("Metastable limit in this asymmetric well", f"{asymmetric_limit:.4f}")
show("Rough misfit per unit composition", f"{misfit:.3f}")
show("Rough Young modulus", f"{young/1e9:.0f}", "GPa")
show("Poisson ratio", f"{poisson:.1f}")
show("Coherency curvature", f"{elastic:.4f}", "RT/mol")
show("Spinodal with coherency stress", f"{elastic_spinodal:.4f}")
show("Ideal thermal spread, half-wave cube", f"{thermal_spread:.4f}")
show("Distance of c0=0.34 from spinodal", f"{c_off-c_s:.4f}")
show("Mobility ratio, low binodal/c0", f"{mobility_ratio:.3f}")
show("Gradient lattice correction", f"{100*lattice_error:.2f}", "%")
show("Time-step slowing, fastest off-critical wave", f"{clock_factor:.3f}", "times")
print("all assertions hold")
```

Running it gives:

```
Temperature: 773 K
Rough critical temperature: 900 K
Lattice parameter: 0.287 nm
Rough diffusivity: 1.0e-04 nm^2/s
Interaction parameter w: 2.3286
Gradient coefficient kappa: 0.5821 a^2
Binodal compositions: 0.1935, 0.8065
Spinodal compositions: 0.3122, 0.6878
Curvature at c0=0.34: -0.2009 RT/mol
Curvature at c0=0.30: 0.1047 RT/mol
Lever fraction at c0=0.34: 0.2390
Lever fraction at c0=0.30: 0.1737
Lever fraction at this spinodal: 0.1936
Regular-solution metastable limit: 0.2113
Fastest wavelength, c0=0.34: 4.34 nm
Fastest growth rate: 0.01732 per time unit
Largest growth-rate test error: 2.9e-04 per time unit
Time unit: 1.020 h
Fastest e-fold time: 58.9 h
Box edge: 13.78 nm
Unstable c0=0.50, t=200: particles 1, spans True, largest share 1.000
Unstable c0=0.34, t=650: particles 11, spans False, largest share 0.165
Unstable c0=0.34, t=1300: particles 5, spans False, largest share 0.439
Unstable c0=0.34 final fraction: 0.2137
Equivalent mean droplet diameter: 5.98 nm
Metastable noise, final/initial at t=100: 0.0118
Number of nuclei in each placement: 10
Nucleus radius: 1.29 nm
Nucleus spacing along lines: 3.44 nm
Initial fraction, line nuclei: 0.0352
Final fraction, line nuclei: 0.1581
Metastable line nuclei, t=500: particles 1, spans True, largest share 1.000
Final fraction, separate nuclei: 0.1397
Metastable separate nuclei, t=500: particles 10, spans False, largest share 0.102
Coarse-grid overlap spanning fraction, mean: 0.257
Coarse-grid overlap range: 0.23-0.28
Metastable limit in this asymmetric well: 0.4370
Rough misfit per unit composition: 0.006
Rough Young modulus: 200 GPa
Poisson ratio: 0.3
Coherency curvature: 0.0228 RT/mol
Spinodal with coherency stress: 0.3150
Ideal thermal spread, half-wave cube: 0.0161
Distance of c0=0.34 from spinodal: 0.0278
Mobility ratio, low binodal/c0: 0.695
Gradient lattice correction: 0.36 %
Time-step slowing, fastest off-critical wave: 1.276 times
all assertions hold
```
